# A polar phase of fluorite needs no unstable zone-centre polar mode

## Definitions and conventions

Cubic fluorite HfO$_2$ has hafnium ions on a face-centred cubic lattice of edge $a$ and oxygen ions on a simple cubic lattice of spacing $b=a/2$. With one Hf at the origin, the oxygen sites are

$$\mathbf r_{ijk}=b\left(i+\tfrac12,\;j+\tfrac12,\;k+\tfrac12\right),$$

with integers $i,j,k$. Each oxygen has four Hf neighbours in a tetrahedron, at distance $r=\sqrt3\,a/4$.

Three oxygen displacement patterns matter here, with Hf held fixed:

- $P$: every oxygen moves by $P$ along $x$. This zone-centre ($\Gamma$) pattern carries a net dipole.
- $Q$: oxygen moves by $(-1)^{i+j}Q$ along $z$. This is the mode $X_2^-$.
- $R$: oxygen moves by $(-1)^kR$ along $y$. This belongs to $X_5^+$.

The translations $(a/2)(0,1,1)$ and $(a/2)(1,0,1)$ reverse the signs of $Q$ and $R$, while $(a/2)(1,1,0)$ preserves them. Both patterns therefore have the zone-boundary wavevector $(2\pi/a)(0,0,1)$, an X point. The superscripts give the parity under inversion about Hf.

Force constants are per oxygen: a pattern of amplitude $u$ costs $\tfrac12Ku^2$ per oxygen to second order. A mode is unstable if $K<0$; its frequency is then imaginary, written with a factor $i$. The macroscopic electric field is zero, so the polar mode is the transverse optical (TO) one.

The claim to be refuted is this: if a ferroelectric phase descends from cubic fluorite, the polar mode of the cubic crystal must be unstable. The counter-example has three parts. A crystal model shows that the X point can be unstable while the polar mode is stable. Symmetry then allows the modes to couple, and the same model gives a nonzero coefficient. A bounded energy in which that coupling is strong enough then has a polar global minimum.

## Counter-example, first part: the lattice modes

### The spring shared by all three patterns

Take rigid ions of charge $+2q$ on Hf and $-q$ on O, in units of $e$, and let $\kappa=e^2/(4\pi\varepsilon_0)$. Nearest Hf–O neighbours also repel through $\phi(d)=C e^{-d/\rho}$. There are eight such bonds per formula unit, so the static energy is

$$E(r)=8\phi(r)-\frac{M\kappa q^2}{r},$$

where $M=5.039$ is the Madelung constant, obtained by Ewald summation. At equilibrium $E'(r)=8\phi'+M\kappa q^2/r^2=0$, hence

$$\phi'(r)=-\frac{M\kappa q^2}{8r^2},\qquad \phi''(r)=-\frac{\phi'(r)}{\rho}.$$

Move one oxygen and hold all other ions fixed. A bond along the unit vector $\mathbf n$ contributes the curvature tensor $\phi''\,n_\alpha n_\beta+(\phi'/r)(\delta_{\alpha\beta}-n_\alpha n_\beta)$. For a tetrahedron $\sum n_\alpha n_\beta=\tfrac43\delta_{\alpha\beta}$, so the four bonds give an isotropic spring

$$S=\frac43\left(\phi''+\frac{2\phi'}{r}\right)
=\frac43\,\frac{M\kappa q^2}{8r^2}\left(\frac1\rho-\frac2r\right)
=\frac{M\kappa q^2}{6r^3}\left(\frac r\rho-2\right).$$

The Coulomb potential of the fixed ions adds nothing. Its curvature tensor is isotropic by tetrahedral symmetry and has zero trace by Laplace's equation, so it vanishes.

### Dipole sums

When all oxygens move, they also interact through their displacements. Expanding $\kappa q^2/|\mathbf r+\mathbf u_j-\mathbf u_i|$, the term containing both displacements is $-\kappa q^2u_{i\alpha}u_{j\beta}\,\partial_\alpha\partial_\beta(1/r)$. For a pattern with signs $s_j$ along direction $\alpha$ this gives

$$K=S-\lambda\frac{\kappa q^2}{b^3},\qquad
\lambda=b^3\sum_{j\ne0}s_0s_j\,\frac{3r_{j\alpha}^2-r_j^2}{r_j^5}.$$

For $P$ the sum is the Lorentz local field. Dipoles inside a sphere cancel by cubic symmetry, the macroscopic field is zero, and the sphere's surface leaves $\lambda_P=4\pi/3=4.189$.

For motion along $z$ with phase advances $(\theta_x,\theta_y,\theta_z)$ per spacing, sum along columns. The column through the reference ion gives $4\sum_{n\ge1}\cos(n\theta_z)/n^3$. For a column at lateral distance $d$, in units of $b$, Poisson summation replaces the sum of $1/\sqrt{d^2+n^2}$ by its Fourier components $2K_0(|p|d)$, where $p=2\pi m+\theta_z$, $m$ is an integer and $K_0$ is a modified Bessel function. Two $z$ derivatives multiply each component by $-p^2$. Thus

$$\lambda_{zz}=4\sum_{n\ge1}\frac{\cos n\theta_z}{n^3}
-2\!\!\sum_{(x,y)\ne(0,0)}\!\!\cos(\theta_xx+\theta_yy)\sum_{p\ne0}p^2K_0\!\left(|p|\sqrt{x^2+y^2}\right).$$

The $Q$ pattern has phases $(\pi,\pi,0)$ and $\lambda_Q=5.354$. Of this, $4\zeta(3)=4.808$ comes from the ion's own column, whose dipoles point head to tail. For $R$, the phases are $(0,0,\pi)$ and the motion lies in the layer. The three diagonal sums add to zero and the two in-plane ones are equal, so $\lambda_R=-\tfrac12\lambda_{zz}(0,0,\pi)=4.844$.

The order $\lambda_Q>\lambda_R>\lambda_P$ settles which mode softens first. Setting $K=0$ gives the threshold

$$\left(\frac r\rho\right)_c=2+\frac{6\lambda}{M}\left(\frac rb\right)^3,\qquad \frac rb=\frac{\sqrt3}{2},$$

below which the mode is unstable. The charge has cancelled, because equilibrium ties the repulsion to the Coulomb energy. The thresholds are 6.141 for $Q$, 5.746 for $R$ and 5.240 for $P$. Between 5.746 and 6.141 only $Q$, of these three, is unstable. Below 5.240 the polar mode is unstable too: such an instability is possible, but in this model it comes last of the three.

### Numbers

Choose $a=5.1$ Å, $\rho=0.375$ Å and $q=2$. Then $r=2.208$ Å and $r/\rho=5.889$, inside the window. With $\kappa=14.40$ eV Å,

$$S=\frac{5.039\times14.40\times4\times3.889}{6\times(2.2084)^3}=17.47\ \text{eV/Å}^2,$$

and $\kappa q^2/b^3=3.474$ eV/Å$^2$. The force constants, in eV/Å$^2$ and computed before the factors shown were rounded, are

$$\begin{aligned}
K_P&=17.467-4.189\times3.474=2.92,\\
K_Q&=17.467-5.354\times3.474=-1.13,\\
K_R&=17.467-4.844\times3.474=0.64.
\end{aligned}$$

Each is a small difference of large terms. A change of about 4% in the dipole sum would reverse the stability of $R$, and about 6% that of $Q$; for $P$ it would take 20%.

For the polar vibration, translation invariance makes the energy depend on the displacement of the two oxygens relative to Hf. The stiffness per primitive cell is $2K_P$, and the reduced mass combines $m_{\rm Hf}$ with $2m_{\rm O}$:

$$\omega_{\rm TO}^2=2K_P\left(\frac1{m_{\rm Hf}}+\frac1{2m_{\rm O}}\right).$$

With masses 178.49 and 15.999 u this gives $\omega_{\rm TO}/(2\pi c)=242$ cm$^{-1}$.

In the $Q$ mode Hf feels no linear force. Reflection $x\to-x$ through Hf reverses the pattern but not $F_z$, so $F_z=0$; reflection $z\to-z$ reverses the pattern but not $F_x$ or $F_y$, so these vanish as well. Hence $\omega_Q^2=K_Q/m_{\rm O}$, which gives $139i$ cm$^{-1}$.

Other modes could still be unstable. The full $9\times9$ dynamical matrix, with Ewald sums for the Coulomb part, was therefore diagonalized on a uniform $8\times8\times8$ mesh of wavevectors. The lowest squared frequency on the mesh is that of $X_2^-$. At X the next mode is real, at 104 cm$^{-1}$, and the lowest mode at the zone-boundary point L is real, at 122 cm$^{-1}$.

The instability is not confined to X. At the W point, $(2\pi/a)(1,\tfrac12,0)$, the $z$-directed oxygen wave has $\lambda=5.099$ and $K=-0.25$ eV/Å$^2$, or $65i$ cm$^{-1}$. About 16% of the mesh points have an unstable mode, a share that depends on the mesh spacing. In this model X is thus the deepest sampled point of an extended unstable region, while the polar mode at $\Gamma$ is stable.

## Counter-example, second part: coupling to the polar mode

### What symmetry permits

Inversion about Hf sends $i$ to $-1-i$, and likewise $j$ and $k$, and reverses every displacement vector. The sign $(-1)^{i+j}$ is unchanged and $(-1)^k$ is reversed. Together with the vector reversal, this gives

$$(P,Q,R)\to(-P,-Q,R).$$

The translation $(a/2)(0,1,1)$ gives $(P,Q,R)\to(P,-Q,-R)$. Applying both operations at $R=0$ yields

$$E(P,Q,0)=E(-P,Q,0).$$

There is no term $PQ^2$, and a distortion $Q$ alone exerts no force on $P$. The structure distorted by the unstable $X_2^-$ mode alone is nonpolar; a polarization can appear only if that structure in turn becomes unstable, or if a separate polar minimum lies lower.

The product $PQR$, however, survives both operations. Its origin is local. An oxygen site has no inversion centre, so its energy can contain $u_xu_yu_z$. The surrounding tetrahedron is inverted from one oxygen to the next, and the coefficient alternates as $(-1)^{i+j+k}$. Inserting the three patterns gives

$$u_xu_yu_z=(-1)^{i+j}(-1)^k\,PQR=(-1)^{i+j+k}PQR.$$

The two alternating signs cancel, and every oxygen contributes the same energy $g\,PQR$.

### The coefficient in the rigid-ion crystal

For a radial function $f$, each Cartesian derivative brings down a coordinate and the operator $D=r^{-1}d/dr$. Thus $\partial_x\partial_y\partial_zf=xyz\,D^3f$, or

$$\partial_x\partial_y\partial_zf=n_xn_yn_z\left(f'''-\frac{3f''}{r}+\frac{3f'}{r^2}\right).$$

At the oxygen $i=j=k=0$, the four vectors to Hf have $n_xn_yn_z=-1/(3\sqrt3)$. The potential depends on the Hf position minus the oxygen displacement, so three derivatives bring another minus sign. The bond part is

$$g_{\rm b}=\frac{4}{3\sqrt3}\left(\phi'''-\frac{3\phi''}{r}+\frac{3\phi'}{r^2}\right)=-65.0\ \text{eV/Å}^3.$$

For the Hf–O Coulomb energy $-2\kappa q^2/r$, use $D^3(1/r)=-15/r^7$. Let $(X,Y,Z)$ be the vectors to Hf with their overall sign reversed, in units of $a/4$: odd integers whose product leaves remainder 1 on division by 4. Then

$$g_{\rm C}=\frac{30\kappa q^2}{(a/4)^4}\sum\frac{XYZ}{(X^2+Y^2+Z^2)^{7/2}}=52.3\ \text{eV/Å}^3,$$

summed over a cube with components up to 41 in magnitude. Oxygen–oxygen terms do not contribute, because the uniform displacement $P$ leaves their separations unchanged. The total is $g=-12.7$ eV/Å$^3$: opposed contributions, but not zero.

### Two stable modes can soften together

With $Q$ frozen in, the leading-order curvature matrix for $(P,R)$ is

$$H=\begin{pmatrix}K_P&gQ\\gQ&K_R\end{pmatrix}.$$

Both diagonal entries are positive, yet $H$ has a negative eigenvalue once $g^2Q^2>K_PK_R$. At this order the critical amplitude is

$$|Q|_c=\frac{\sqrt{2.916\times0.641}}{12.67}=0.108\ \text{Å}.$$

This estimate must not be carried to larger $Q$ uncritically, since terms such as $P^2Q^2$ and $Q^2R^2$ change the diagonal. Finite differences of the complete rigid-ion energy at $Q=0.20$ Å, in the fixed cubic cell, give

$$H=\begin{pmatrix}3.62&-2.63\\-2.63&1.95\end{pmatrix}\ \text{eV/Å}^2.$$

The off-diagonal entry is near the leading estimate $gQ=-2.53$ eV/Å$^2$, but both diagonal entries have stiffened. The eigenvalues are 0.03 and 5.54 eV/Å$^2$. The crystal at this amplitude is just stable against $P$ and $R$, contrary to the leading-order prediction. Its energy is 34 meV per HfO$_2$ below the cubic one.

The stiffening delays the joint softening but does not prevent it. Along $Q$ alone the energy is lowest near $Q=0.295$ Å, at 46.9 meV per HfO$_2$ below the cubic crystal. There the lower eigenvalue of $H$ is $-0.09$ eV/Å$^2$. Minimizing over the three amplitudes together gives $P=0.076$, $Q=0.296$ and $R=0.084$ Å, a polar state only 0.6 meV per HfO$_2$ lower still. It is a minimum among these three patterns only: when all ions of the fixed cubic cell are allowed to move, relaxations started from slightly perturbed copies of it can end in different nonpolar structures, among them one 37 meV and one 192 meV per HfO$_2$ lower.

The rigid-ion calculation thus establishes the harmonic pattern and the coupling. It does not establish a polar minimum of the whole crystal for these parameters, because displacements outside the three patterns lower the energy further.

## Counter-example, third part: a polar minimum

To decide whether a stable polar mode rules out a polar phase, take an energy with the symmetries just found. All quantities in it are dimensionless, and its coefficients are chosen, not fitted to the crystal:

$$F=-\frac{Q^2}{2}+\frac{Q^4}{4}+\frac\alpha2(P^2+R^2)-\gamma QPR+\frac{P^4+R^4}{4},$$

with $\alpha>0$ and $\gamma\ge0$. At the cubic point the curvatures are $\alpha$ for $P$, $-1$ for $Q$ and $\alpha$ for $R$. The quartic terms outgrow the cubic one, so $F$ is bounded below and has a global minimum.

Take $\alpha=2.1$ and $\gamma=2$. If $P=R=0$, the minima are at $Q=\pm1$ with $F=-0.25$. At $Q=1$ the curvature along $Q$ is $-1+3=2$, and the $(P,R)$ block has eigenvalues $\alpha\mp\gamma=0.1$ and $4.1$. The nonpolar distorted state is therefore also locally stable.

Now set $P=R=p$ with $Q>0$. Stationarity in $p\ne0$ gives $p^2=\gamma Q-\alpha$, and substitution leaves

$$f(Q)=-\frac{Q^2}{2}+\frac{Q^4}{4}-\frac{(\gamma Q-\alpha)^2}{2}.$$

Setting $f'(Q)=0$ yields

$$Q^3-(1+\gamma^2)Q+\gamma\alpha=Q^3-5Q+4.2=0.$$

The largest root is $Q=1.451$, where $f''=3Q^2-5=1.32>0$. Then $p^2=2.902-2.1=0.802$, so $P=R=0.896$, and

$$F=-1.0528+1.1083-0.3217=-0.266.$$

This lies below $-0.25$, and no state lies lower. The proof below shows that, for $Q\ge0$, an energy below $-\tfrac14$ is possible only for $Q>\alpha/\gamma=1.05$, where the lowest energy at given $Q$ is $f(Q)$. In that range $f$ has two stationary points: a maximum at $Q=1.124$, where $f''<0$, and the minimum just found. At the end $Q=1.05$ the energy is not below $-\tfrac14$. Negative $Q$ gives the same energies by symmetry. The global minimum is polar although the polar curvature is positive at the cubic point, and the nonpolar state is locally stable as well. Since the nonpolar state stays locally stable for all $\gamma<\alpha$, raising $\gamma$ at this $\alpha$ makes the global minimum jump discontinuously from the nonpolar to the polar state where their energies cross. If $\gamma=0$, $P$ appears only in the nonnegative terms $\alpha P^2/2+P^4/4$, and the minimum returns to $P=0$. The coupling causes the polar minimum here.

Minima related by symmetry have the same positive product $QPR$. Reversing $P$ therefore requires reversing either $Q$ or $R$ with it.

## The correct general statement and its proof

A positive polar force constant at the cubic point controls small polar displacements from that point. It does not exclude a polar minimum at finite amplitudes of other modes. For the family $F$ this can be made quantitative: for every $\alpha>0$ the global minimum is polar when $\gamma>\gamma_c$, where

$$\gamma_c=\begin{cases}\alpha,&\alpha\le\sqrt2,\\[2pt]\sqrt{2(\sqrt2\,\alpha-1)},&\alpha>\sqrt2,\end{cases}$$

and no polar state lies below the nonpolar minimum when $\gamma\le\gamma_c$.

**Proof.** Put $p^2=|PR|$. Since $P^2+R^2\ge2p^2$ and $P^4+R^4\ge2p^4$,

$$F\ge-\frac{Q^2}{2}+\frac{Q^4}{4}+(\alpha-\gamma|Q|)p^2+\frac{p^4}{2}.$$

Equality holds for $|P|=|R|=p$ and $QPR\ge0$, so it suffices to minimize the right side. Take $Q\ge0$. If $\gamma Q\le\alpha$, the best choice is $p=0$, and the result is at least $-\tfrac14$. If $\gamma Q>\alpha$, the best choice is $p^2=\gamma Q-\alpha$, which gives $f(Q)$. Completing the square,

$$f(Q)+\frac14=\frac{(Q^2-1)^2}{4}-\frac{(\gamma Q-\alpha)^2}{2}.$$

A polar state therefore lies below $-\tfrac14$ precisely when some $Q>\alpha/\gamma$ satisfies

$$|Q^2-1|<\sqrt2\,(\gamma Q-\alpha).$$

If $\gamma>\alpha$, then $Q=1$ satisfies it. If $\gamma\le\alpha$, the requirement $Q>\alpha/\gamma$ means $Q>1$, and the condition becomes

$$h(Q)=Q^2-\sqrt2\,\gamma Q+\sqrt2\,\alpha-1<0.$$

Here $h(1)=\sqrt2(\alpha-\gamma)\ge0$, and the parabola has its lowest point at $Q=\gamma/\sqrt2$. For $\gamma\le\sqrt2$ that point is not above 1, so $h$ increases for $Q>1$ and there is no solution. For $\gamma>\sqrt2$ the lowest value is $-\gamma^2/2+\sqrt2\,\alpha-1$, which is negative when $\gamma^2>2(\sqrt2\,\alpha-1)$. At that point $Q>1$ and $h<0$ together give $\sqrt2(\gamma Q-\alpha)>Q^2-1>0$, so the requirement $Q>\alpha/\gamma$ is met. The second threshold never exceeds $\alpha$, because $\alpha^2-2(\sqrt2\,\alpha-1)=(\alpha-\sqrt2)^2\ge0$. Collecting the cases gives $\gamma_c$. $\square$

In the example $\gamma^2=4$ narrowly exceeds $2(\sqrt2\times2.1-1)=3.94$. For $\alpha>\sqrt2$ there is a range $\gamma_c<\gamma<\alpha$ in which the polar state is lowest while the nonpolar state remains locally stable. For $\alpha\le\sqrt2$ this range is absent: the polar state becomes favourable when the nonpolar state loses local stability.

## What this says about hafnia

The argument removes a supposed necessary condition; it does not predict the energy of hafnia's polar orthorhombic phase. That phase involves further modes and strain. The rigid-ion model omits electronic polarizability, covalency and oxygen–oxygen repulsion, and its wavenumbers belong to the chosen parameters. The energy $F$ omits allowed terms such as $P^2Q^2$, whose importance the stiffening at $Q=0.20$ Å makes plain. Whether coupling overcomes that stiffening in the real material must be decided by calculating its energy at finite distortions. The sign of the cubic polar force constant alone cannot decide it.
